Class sums, Burnside's eigenvalues and Frobenius' formula: comments in the margin

[1] Beside "let K_i be the classes of G"
The group here is O, the proper rotations that carry a cube into itself, of order h = 24. Its classes K_i have h_i elements:
K_1: identity, h_1 = 1
K_2: threefold turns about body diagonals, h_2 = 8
K_3: half turns about cube edges, h_3 = 3
K_4: quarter turns about cube edges, h_4 = 6
K_5: half turns about face diagonals, h_5 = 6
S_i denotes the sum of the elements of K_i in the group algebra. Representations are complex, finite-dimensional and unitary.

The crystal is bcc Fe, the electrode of a model memory cell, treated as bulk with a linear elastic response of cubic symmetry. Its stress σ has the single independent component σ_xy = σ_yx, with axes along the cube edges. The question is the mean of the six tensors RσRᵀ, with R running through K_4. That mean is S_4 acting on σ, divided by 6.

[2] Beside "S_i S_j = Σ_k c_ijk S_k"
Conjugation by any group element permutes K_i and K_j within themselves, so it leaves S_i S_j unchanged. All elements of one class therefore carry the same coefficient in S_i S_j, and this coefficient is c_ijk.

[3] Beside "ω_i = h_i χ_i/d are eigenvalues"
S_i commutes with every group element. By Schur's lemma it acts on an irreducible representation of dimension d as a number ω_i. Taking the trace gives d ω_i = h_i χ_i. Applied to the product in [2], this yields
ω_i ω_j = Σ_k c_ijk ω_k.
With (M_i)_jk = c_ijk, the column ω = (ω_1, …, ω_5) satisfies M_i ω = ω_i ω, and ω_1 = 1.
Row orthogonality, Σ_i h_i |χ_i|² = h, then fixes the dimension:
d² = h / Σ_i (|ω_i|²/h_i).

[4] WRONG ATTEMPT: the count in its first line is faulty
"c_4jk is the number of pairs (R, T), R in K_4 and T in K_j, whose product lies in K_k." Counting such pairs gives, with rows j and columns k,

0  0  0  6  0
0  0  0  24  24
0  0  0  6  12
6  24  6  0  0
0  24  12  0  0

The eigenvalues are −36.5, −5.92, 0, 5.92 and 36.5.
The shears σ_yz, σ_zx, σ_xy form an irreducible triple: the half turns in K_3 give them three different sign patterns, and threefold turns permute them up to sign. A quarter turn about z reverses σ_xy and exchanges the other two up to sign, so its character is −1 and ω_4 must be negative. A mean of rotated tensors cannot have a larger norm than σ, so |ω_4| ≤ 6. This leaves ω_4 = −5.92, and the mean is −0.986 σ. This answer is wrong.

[5] The symptom
Turn the tensor directly. Each of the two quarter turns about z gives −σ. The two about x send σ_xy to σ_xz with opposite signs and cancel; the two about y cancel likewise. The sum is −2σ, in conflict with [4].

Two checks inside the algebra fail as well. The chosen eigenvector, scaled to ω_1 = 1, gives d = 3.90, which is no whole number. And row 4 of the matrix claims
S_4 S_4 = 6 S_1 + 24 S_2 + 6 S_3,
which has 216 terms on the right, while 6 × 6 = 36 products stand on the left.

[6] The faulty line
It is the first line of [4]. The pairs with product anywhere in K_k are spread evenly over its h_k elements, and S_k already contains each of these elements once. Hence
number of all pairs = h_k c_ijk.
The coefficient c_ijk itself is the number of pairs whose product is one fixed element X of K_k.

[7] The mended count
Fix X and let R run through K_4. The partner is T = R⁻¹X, so each column of M_4 sums to 6.

Two facts sort the partners into classes. First, quarter turns and the half turns in K_5 permute the four body diagonals oddly, the other classes evenly; T therefore has the parity opposite to X. Second, a turn by θ has trace 1 + 2 cos θ, which is 3, 0, −1, 1, −1 for K_1 to K_5. Parity and trace together identify the class.

The two quarter turns about z add up to the matrix diag(0, 0, 2), so all six add up to twice the unit matrix. The traces of the six partners thus sum to 2 tr X.

X even: c_44k + c_45k = 6 and c_44k − c_45k = 2 tr X. The pair (c_44k, c_45k) is (6, 0), (3, 3), (2, 4) for k = 1, 2, 3.
X odd: c_41k + c_42k + c_43k = 6 and 3c_41k − c_43k = 2 tr X. Here c_41k is 1 for k = 4, from R = X, and 0 for k = 5. The triple (c_41k, c_42k, c_43k) is (1, 4, 1) for k = 4 and (0, 4, 2) for k = 5.

So M_4 is

0  0  0  1  0
0  0  0  4  4
0  0  0  1  2
6  3  2  0  0
0  3  4  0  0

[8] Beside "the characters follow"
The characteristic polynomial is λ(λ² − 2²)(λ² − 6²). Solving M_4 ω = λω with ω_1 = 1 and using d from [3] gives

λ = 6: ω = (1, 8, 3, 6, 6), d = 1 (A1)
λ = −6: ω = (1, 8, 3, −6, −6), d = 1 (A2)
λ = 0: ω = (1, −4, 3, 0, 0), d = 2 (E)
λ = 2: ω = (1, 0, −1, 2, −2), d = 3 (T1)
λ = −2: ω = (1, 0, −1, −2, 2), d = 3 (T2)

Why is every eigenvector a genuine ω? Five classes mean five irreducible representations, whose ω columns are linearly independent by orthogonality. The five eigenvalues are distinct, so each eigenline carries one of them. If some M_i has repeated eigenvalues, the common eigenvectors of all the M_i do the same work, because two different ω columns differ in at least one entry.

The characters are χ_i = d ω_i/h_i:

A1: 1, 1, 1, 1, 1
A2: 1, 1, 1, −1, −1
E: 2, −1, 2, 0, 0
T1: 3, 0, −1, 1, −1
T2: 3, 0, −1, −1, 1

The shear triple has d = 3 and χ_4 = −1. It is T2, with ω_4 = −2, as the direct turning in [5] found.

[9] Beside "conversely, the characters give c_ijk"
Let a label the irreducible representations. Insert ω_i = h_i χ_a(i)/d_a into the product rule of [3] and multiply by d_a:
h_i h_j χ_a(i) χ_a(j)/d_a = Σ_l c_ijl h_l χ_a(l).
Multiply by χ_a(k)* and sum over a. Column orthogonality, Σ_a χ_a(l) χ_a(k)* = (h/h_k) δ_lk, cancels the factor h_k and leaves Frobenius' formula:
c_ijk = (h_i h_j/h) Σ_a χ_a(i) χ_a(j) χ_a(k)*/d_a.
For i = j = 4 and k = 2, A1 and A2 contribute 1 each and the rest vanish, so c_442 = (6 × 6/24) × 2 = 3, as counted in [7]. The number of all pairs has the prefactor h_i h_j h_k/h instead.

[10] The size of the error in bcc Fe
Take an engineering shear strain γ = 0.001 and C44 = 117 GPa (300 K, compiled value, Sha 2006). Then σ_xy = C44 γ = 117 MPa.
Correct mean: −C44 γ/3 = −39.0 MPa.
Mean from the wrong attempt: −115 MPa.
The slip makes the mean stress too large in magnitude by 76.4 MPa, a factor of 2.96. The single coefficient c_442 is too large by the class size h_2 = 8.